# Adiabatic passage through a continuum: trapping condition and loss

## Statement

Two bound levels $|1\rangle$ and $|2\rangle$ are coupled by two light fields to one and the same continuum. Energies in the Hamiltonian are divided by $\hbar$, so that they are angular frequencies, and a dot denotes a time derivative. The amplitudes $c=(c_1,c_2)^T$ of the bound levels obey $i\dot c=Hc$ with

$$H=\begin{pmatrix}E_1-\tfrac{i}{2}\Gamma_1 & -\tfrac12(q+i)\sqrt{\Gamma_1\Gamma_2}\\ -\tfrac12(q+i)\sqrt{\Gamma_1\Gamma_2} & E_2-\tfrac{i}{2}\Gamma_2\end{pmatrix}.\tag{1}$$

Here $E_j$ is the real energy of level $j$ in the frame rotating with its field, light shift included. The rate $\Gamma_j\ge0$ is the rate at which field $j$ alone empties level $j$, and the Fano parameter $q$ is a real constant. The bound population is $N=|c_1|^2+|c_2|^2$. With $\Gamma=\Gamma_1+\Gamma_2>0$, define a mixing angle $0\le\theta\le\pi/2$, a dark state $|D\rangle$ and a bright state $|B\rangle$ by

$$\tan\theta=\sqrt{\frac{\Gamma_1}{\Gamma_2}},\qquad |D\rangle=\cos\theta\,|1\rangle-\sin\theta\,|2\rangle,\qquad |B\rangle=\sin\theta\,|1\rangle+\cos\theta\,|2\rangle.\tag{2}$$

**Trapping condition.** Let both rates be positive. Then $H$ has a non-decaying state, meaning an eigenvector with a real eigenvalue, if and only if

$$\Delta\equiv E_2-E_1-\tfrac12 q\,(\Gamma_1-\Gamma_2)=0.\tag{3}$$

That state is $|D\rangle$, and its eigenvalue is $E_D=E_1+q\Gamma_1/2$.

**Loss in a slow passage.** Let (3) hold throughout $0\le t\le T$, while $\theta$ goes from $0$ to $\pi/2$, so that field 2 acts first and field 1 last. Let $\theta$ and $\Gamma$ be fixed, twice continuously differentiable functions of $t/T$, with $\Gamma\ge\Gamma_{\min}>0$, and let the system start in $|1\rangle$. To leading order in $1/T$, population is lost to the continuum at the rate

$$R=\frac{4\dot\theta^2}{(1+q^2)(\Gamma_1+\Gamma_2)},\tag{4}$$

and the final population of level 2 is

$$P_2=e^{-L}+O(T^{-2}),\qquad L=\int_0^T R\,dt.\tag{5}$$

For a given pulse area $A=\int_0^T\Gamma\,dt$ the loss exponent obeys

$$L\ge\frac{\pi^2}{(1+q^2)A}.\tag{6}$$

**Solvable model.** For constant $\Gamma$ and constant $\dot\theta$ the two amplitudes can be found in closed form at any speed of passage. This uniform sweep attains the bound (6), and for large $A$ it gives

$$-\ln P_2=\frac{\pi^2}{(1+q^2)A}\left[1-\frac{2(1-q^2)}{(1+q^2)A}+O(A^{-2})\right].\tag{7}$$

## Premises behind the Hamiltonian

Let level $j$ lie an energy $I_j$ below the edge of the continuum. Field $j$, of instantaneous frequency $\omega_j$, lifts it to the neighbourhood of a reference energy $K$ above the edge. Its bare energy in the rotating frame is $E_j^0=\omega_j-(I_j+K)/\hbar$. Continuum states are labelled by their frequency $\epsilon$ measured from $K/\hbar$ and are normalised to a delta function in $\epsilon$.

Four premises are made. The rotating-wave approximation applies. Field $j$ couples level $j$, and no other level, to a single continuum, with a real matrix element $V_j(\epsilon,t)$ that is the field envelope times a function of $\epsilon$. The continuum is empty at the start. There is no other relaxation. The equations of motion are then

$$i\dot c_j=E_j^0c_j+\int V_j\,c_\epsilon\,d\epsilon,\qquad i\dot c_\epsilon=\epsilon\,c_\epsilon+\sum_kV_k\,c_k,$$

and the second has the solution

$$c_\epsilon(t)=-i\sum_k\int_{-\infty}^{t}V_k(\epsilon,t')\,c_k(t')\,e^{-i\epsilon(t-t')}\,dt'.$$

A fifth premise is the Markov approximation: the envelopes and the bound amplitudes are treated as constant over the decay time of the kernel $\int V_jV_k\,e^{-i\epsilon\tau}d\epsilon$. They can then be taken at $t'=t$. The remaining time integral is $\int_0^\infty e^{-i\epsilon\tau}d\tau=\pi\delta(\epsilon)-i\,\mathcal P/\epsilon$, where $\mathcal P$ denotes the principal value. Insertion into the first equation gives

$$H_{jk}=E_j^0\,\delta_{jk}-\mathcal P\!\int\frac{V_jV_k}{\epsilon}\,d\epsilon-i\pi V_j(0)V_k(0),$$

with $V_j(0)$ the value at $\epsilon=0$. Choose the signs of the two bound states so that $V_j(0)\ge0$. This matrix is (1) with

$$\Gamma_j=2\pi V_j(0)^2,\qquad q=\frac{1}{\pi V_1(0)V_2(0)}\,\mathcal P\!\int\frac{V_1V_2}{\epsilon}\,d\epsilon.$$

The envelopes cancel in $q$, which is therefore constant during the pulses.

The diagonal elements give $E_j=E_j^0-q_j\Gamma_j/2$, where $q_j$ is defined like $q$ with both matrix elements taken for level $j$. The mismatch in (3) becomes

$$\Delta=E_2^0-E_1^0+\tfrac12(q_1-q)\,\Gamma_1+\tfrac12(q-q_2)\,\Gamma_2.$$

Since $E_2^0-E_1^0$ contains $\omega_2-\omega_1$, a suitable chirp of this frequency difference keeps $\Delta=0$ while the rates change. If $V_1$ and $V_2$ have the same dependence on $\epsilon$, then $q_1=q_2=q$, and the bare two-photon resonance $E_2^0=E_1^0$ suffices.

## Proof of the trapping condition

By (2), $\Gamma_1=\Gamma\sin^2\theta$, $\Gamma_2=\Gamma\cos^2\theta$ and $\sqrt{\Gamma_1\Gamma_2}=\Gamma\sin\theta\cos\theta$. Comparison of matrix elements shows that (1) can be written as

$$H=E_D\,\mathbb 1-i\kappa\,|B\rangle\langle B|+\Delta\,|2\rangle\langle2|,\qquad \kappa=\tfrac12(1-iq)\,\Gamma.\tag{8}$$

The anti-Hermitian part of $H$ is $-\tfrac i2\Gamma|B\rangle\langle B|$. A normalised eigenvector $|v\rangle$ therefore has an eigenvalue whose imaginary part is $-\tfrac12\Gamma|\langle B|v\rangle|^2$. This vanishes if and only if $|v\rangle$ is orthogonal to $|B\rangle$, which in two dimensions means that $|v\rangle$ is proportional to $|D\rangle$.

It remains to decide when $|D\rangle$ is an eigenvector. This is the case when $H|D\rangle$ has no component along $|B\rangle$, and (8) gives that component as

$$\langle B|H|D\rangle=-\Delta\sin\theta\cos\theta.$$

With both rates positive, $\sin\theta\cos\theta\neq0$, so $\Delta=0$ is necessary and sufficient. If one rate is zero, the uncoupled level is non-decaying for any $\Delta$.

For $\Delta=0$, equation (8) is diagonal in the basis (2). The dark state has the eigenvalue $E_D$ and the bright state has

$$E_B=E_D-i\kappa=E_D-\tfrac12q\Gamma-\tfrac i2\Gamma.$$

The bright state is thus displaced from the dark state by $-q\Gamma/2$, and its population decays at the rate $\Gamma$.

## Proof of the loss formula

Hold $\Delta=0$ and expand the state in the moving basis,

$$|\psi\rangle=e^{-i\int_0^tE_D\,dt'}\,\big(a\,|D\rangle+b\,|B\rangle\big).$$

From (2), $|\dot D\rangle=-\dot\theta\,|B\rangle$ and $|\dot B\rangle=\dot\theta\,|D\rangle$. In particular $\langle D|\dot D\rangle=0$, so no geometric phase term appears in this basis. The Schrödinger equation becomes

$$\dot a=-\dot\theta\,b,\qquad \dot b=\dot\theta\,a-\kappa\,b,\qquad a(0)=1,\quad b(0)=0.\tag{9}$$

At the end $|D\rangle=-|2\rangle$ and $|B\rangle=|1\rangle$, so the final populations are $P_2=|a(T)|^2$ and $P_1=|b(T)|^2$. Equation (9) also gives

$$\dot N=-\Gamma\,|b|^2,\tag{10}$$

and hence $|a|\le1$ at all times.

Now let $T$ grow at fixed pulse shapes, so that $\dot\theta=O(T^{-1})$. Because $\operatorname{Re}\kappa\ge\Gamma_{\min}/2$, the second equation of (9) implies $|b|\le2\max|\dot\theta|/\Gamma_{\min}$, which is $O(T^{-1})$. Split $b$ into a part that follows $a$ and a remainder,

$$b=u\,a+r,\qquad u=\dot\theta/\kappa.$$

Substitution in (9) gives $\dot r=-\kappa r-\dot u\,a+u\dot\theta\,b$ with $r(0)=-u(0)$. The two source terms are $O(T^{-2})$ or smaller, and so

$$|r(t)|\le|u(0)|\,e^{-\Gamma_{\min}t/2}+O(T^{-2}).$$

The first term is of order $T^{-1}$ and decays in a time independent of $T$. The second is of order $T^{-2}$ and lasts for a time $T$. After multiplication by $\dot\theta$, both contribute to $\int_0^T|\dot\theta\,r|\,dt$ at order $T^{-2}$.

The equation for the dark amplitude now reads

$$\dot a=-\frac{\dot\theta^2}{\kappa}\,a-\dot\theta\,r,\qquad \frac{\dot\theta^2}{\kappa}=\frac{2\dot\theta^2(1+iq)}{(1+q^2)\Gamma}=\tfrac12(1+iq)R,$$

with $R$ as in (4). Since $R\ge0$, the homogeneous solution does not grow, and the term in $r$ changes $a(T)$ by no more than $\int_0^T|\dot\theta\,r|\,dt$. Therefore

$$a(T)=\exp\!\big[-\tfrac12(1+iq)L\big]+O(T^{-2}).\tag{11}$$

The squared modulus of (11) is (5). The loss comes with a phase $-qL/2$ in addition to the dynamical phase.

The same rate follows from (10). At any fixed $t/T>0$ the bright population is $|b|^2=\dot\theta^2|a|^2/|\kappa|^2+O(T^{-3})$. With $|\kappa|^2=(1+q^2)\Gamma^2/4$ this gives $-\dot N=R\,|a|^2+O(T^{-3})$. The rotation of the basis feeds the bright state, and the complex separation $\kappa$ of the two eigenvalues limits the amplitude that builds up there. Its imaginary part, the displacement of the bright state, produces the $q^2$ in the denominator of (4).

The bound (6) follows from the Cauchy–Schwarz inequality,

$$\frac{\pi^2}{4}=\left(\int_0^T\dot\theta\,dt\right)^2\le\int_0^T\frac{\dot\theta^2}{\Gamma}\,dt\int_0^T\Gamma\,dt=\tfrac14(1+q^2)\,L\,A.$$

Equality holds when $\dot\theta$ is proportional to $\Gamma$. No pulse shape allowed by the premises makes the loss fall faster than $1/A$.

## The uniform sweep in closed form

Take field envelopes proportional to $\sin\Omega t$ and $\cos\Omega t$, with $\Omega=\pi/(2T)$, and let the level difference follow (3):

$$\Gamma_1=\Gamma\sin^2\Omega t,\qquad \Gamma_2=\Gamma\cos^2\Omega t,\qquad E_2-E_1=-\tfrac12q\Gamma\cos2\Omega t.$$

Then $\Gamma$ is constant, $\theta=\Omega t$ and $A=\Gamma T$. Field 2 is switched on before $t=0$, when level 2 is empty. The populations are read at $t=T$.

The coefficients in (9) are now constant. Elimination of $b=-\dot a/\Omega$ leaves a damped oscillator with a complex damping constant,

$$\ddot a+\kappa\,\dot a+\Omega^2a=0,\qquad a(0)=1,\quad\dot a(0)=0.$$

Its characteristic roots are

$$\lambda_\pm=-\tfrac12\kappa\,(1\mp\sigma),\qquad \sigma=\sqrt{1-4x},\qquad x=\frac{\Omega^2}{\kappa^2},$$

where the principal square root is taken. They satisfy $\lambda_+\lambda_-=\Omega^2$, and the initial conditions select

$$a(t)=\frac{\lambda_+e^{\lambda_-t}-\lambda_-e^{\lambda_+t}}{\lambda_+-\lambda_-},\qquad b(t)=\Omega\,\frac{e^{\lambda_+t}-e^{\lambda_-t}}{\lambda_+-\lambda_-}.\tag{12}$$

The roots coincide for $q=0$ and $\Gamma=4\Omega$, where (12) is understood as a limit. No slowness has been assumed in (12). The final populations depend on the two numbers $A$ and $q$, because $\kappa T=(1-iq)A/2$ and $\Omega T=\pi/2$. Any pulse pair with $\dot\theta$ proportional to $\Gamma$ gives the same final populations, since (9) takes constant coefficients when $\int_0^t\Gamma\,dt'$ is used as the time variable.

### Comparison with the general statement

For large $A$ the parameter $|x|=\pi^2/[(1+q^2)A^2]$ is small. The root $\lambda_-$ tends to $-\kappa$, and its term in $a(T)$ carries a factor of order $e^{-A/2}$. The other root is

$$\lambda_+=-\frac{\Omega^2}{\kappa}-\frac{\Omega^4}{\kappa^3}-\dots$$

Using $\operatorname{Re}\kappa^{-3}=8(1-3q^2)/[(1+q^2)^3\Gamma^3]$, the population of this slow mode decays at the rate

$$R_+=-2\operatorname{Re}\lambda_+=R\left[1+\frac{4(1-3q^2)}{(1+q^2)^2}\,\frac{\Omega^2}{\Gamma^2}+O\!\left(\frac{\Omega^4}{\Gamma^4}\right)\right].\tag{13}$$

The leading term is (4) with $\dot\theta=\Omega$. It gives $L=RT=\pi^2/[(1+q^2)A]$, the equality case of (6).

The slow mode enters $a(t)$ with the weight $(1+\sigma)/(2\sigma)=1+x+O(x^2)$. Hence

$$-\ln P_2=R_+T-2\operatorname{Re}x+O(A^{-4}),\qquad \operatorname{Re}x=\frac{\pi^2(1-q^2)}{(1+q^2)^2A^2}.$$

Together with (13) this proves (7), and it gives explicitly the remainder of order $T^{-2}$ in (5). For sufficiently large $A$ the transfer is below $e^{-L}$ if $|q|>1$ and above it if $|q|<1$.

The population left in level 1 tends to $P_1=|x|=L/A$, which is of second order in $1/A$. To first order, all the population missing from level 2 is therefore in the continuum.

In the opposite limit $A\to0$, first-order perturbation theory in $H_{12}$ applies. With $\int_0^T\sin\Omega t\cos\Omega t\,dt=T/\pi$ it gives $P_2\to(1+q^2)A^2/(4\pi^2)$, so a sudden sweep leaves the system in level 1.

## Numbers for a model donor in silicon

Take a hydrogenic donor below a single isotropic, parabolic conduction band. The static dielectric constant is that of silicon, $\varepsilon_r$ = 11.7 (compiled room-temperature value, Ioffe Institute), and the effective mass is assumed to be $m^*$ = 0.3 $m_e$. Levels 1 and 2 are the 1s and 2s states, with binding energies

$$I_1=\frac{m^*}{m_e}\,\frac{E_h}{2\varepsilon_r^2},\qquad I_2=\frac{I_1}{4},$$

where $E_h$ is the Hartree energy. This gives $I_1$ = 29.8 meV and $I_2$ = 7.45 meV. Both fields are linearly polarised along the same axis. By the dipole selection rules, both levels then couple to the one continuum with $l=1$, $m=0$.

Choose the reference energy $K$ = 10 meV above the band edge. The photon energies $I_j+K$ are 39.8 meV and 17.5 meV, corresponding to frequencies of 9.63 THz and 4.22 THz. Assume a total rate $\Gamma$ = 0.2 ps⁻¹ and a Fano parameter $q$ = 2. All the results of this section belong to this model.

For a sweep of duration $T$ = 200 ps the area is $A$ = 40. The trapping condition requires $(E_2-E_1)/2\pi$ to run from −31.8 GHz to +31.8 GHz. The general rate (4) is $R$ = 0.2467 ns⁻¹, and the slow root of the closed form gives $R_+$ = 0.2461 ns⁻¹. The general estimate of the transfer is $e^{-L}$ = 0.9518. The two terms of (7) give 0.9504, and (12) gives $P_2$ = 0.9506.

The table compares (12) with (5) for several durations at the same $\Gamma$ and $q$. The populations $P_2$, $P_1$ and $1-P_1-P_2$ come from (12).

| $T$ (ps) | $A$ | $P_2$ | $e^{-L}$ | $P_1$ | $1-P_1-P_2$ | $-\ln P_2/L$ |
|---|---|---|---|---|---|---|
| 10 | 2 | 0.2804 | 0.3727 | 0.275 | 0.445 | 1.288 |
| 50 | 10 | 0.8077 | 0.8209 | 0.0157 | 0.177 | 1.082 |
| 200 | 40 | 0.9506 | 0.9518 | 0.00117 | 0.0483 | 1.027 |
| 500 | 100 | 0.9802 | 0.9805 | 1.93 × 10⁻⁴ | 0.0196 | 1.012 |
| 2000 | 400 | 0.9951 | 0.9951 | 1.23 × 10⁻⁵ | 0.00492 | 1.003 |

In the last three rows the final column falls towards 1 from above, as (7) requires for $|q|>1$. For $q=0$ and $A$ = 40, the closed form gives $P_2$ = 0.7900 against $e^{-L}$ = 0.7813. The transfer is then lower than with the assumed $q$, and the correction to (5) has the opposite sign.

## Mismatch and a second decay channel

Now allow $\Delta\neq0$, and let level 2 decay at an additional rate $\gamma\ge0$ into states outside the shared continuum. In (8), $\Delta$ is replaced by $\zeta=\Delta-i\gamma/2$. Since $|2\rangle=-\sin\theta\,|D\rangle+\cos\theta\,|B\rangle$, equation (9) becomes

$$\dot a=-i\zeta\sin^2\theta\;a-(\dot\theta-i\zeta\sin\theta\cos\theta)\,b,$$

$$\dot b=(\dot\theta+i\zeta\sin\theta\cos\theta)\,a-(\kappa+i\zeta\cos^2\theta)\,b.$$

Take $T\Delta$ and $T^2\gamma$ to be fixed smooth functions of $t/T$, so that each contributes to the loss at order $1/T$. With $u=(\dot\theta+i\Delta\sin\theta\cos\theta)/\kappa$, the source terms for the remainder $r$ are again $O(T^{-2})$. The proof of (5) then carries over with the rate

$$R'=\frac{4\,(\dot\theta^2+\Delta^2\sin^2\theta\cos^2\theta)}{(1+q^2)\,\Gamma}+\gamma\sin^2\theta.\tag{14}$$

In the model donor, a photon of field 2 has less energy than $I_1$ and cannot ionise level 1. A photon of field 1 has more energy than $I_2$ and can ionise level 2, reaching a different energy in the band. Represent this channel by $\gamma=\eta\Gamma_1$ with a constant $\eta$. For the uniform sweep with constant $\Delta$, the time averages of $\sin^2\theta\cos^2\theta$ and $\sin^4\theta$ are $1/8$ and $3/8$, so that

$$L'=\int_0^TR'\,dt=\frac{\pi^2+\tfrac12\Delta^2T^2}{(1+q^2)A}+\frac{3\eta A}{8}.$$

For $\eta=0$, a mismatch $|\Delta|=\sqrt2\,\pi/T$ doubles the leading-order loss exponent. At $T$ = 200 ps this is $|\Delta|/2\pi$ = 3.54 GHz.

For $\Delta=0$ and $\eta>0$, one term of $L'$ falls with $A$ and the other rises. The minimum lies at

$$A_{\rm opt}=\pi\sqrt{\frac{8}{3\eta(1+q^2)}},\qquad L'_{\min}=\pi\sqrt{\frac{3\eta}{2(1+q^2)}}.$$

There $\eta$ is proportional to $A_{\rm opt}^{-2}$, in agreement with the ordering used for (14). Keep the assumed $\Gamma$ and $q$, and treat $\eta$ as a free parameter, not derived from the hydrogenic states. With the assumed illustrative value $\eta$ = 0.01, the leading-order optimum is $A_{\rm opt}$ = 22.9, a duration of 115 ps, with $L'_{\min}$ = 0.172 and a transfer $e^{-L'_{\min}}$ = 0.84.